# Cosine Law for Tunneling Between Ferromagnets Through a Thick Barrier: a numerical check

```python
"""Spin-dependent tunneling between two free-electron ferromagnets.

Result under test: for a thick barrier the transmission varies with the angle
theta between the magnetizations as 1 + P1*P2*cos(theta), where
  P = (ku-kd)(kappa^2-ku*kd) / ((ku+kd)(kappa^2+ku*kd)),
  ku, kd : majority and minority wavevectors normal to the barrier (1/nm),
  kappa  : decay constant in the barrier (1/nm),
  eps    : exp(-2*kappa*d), d = barrier thickness (nm),
  u      : squared transverse wavevector (1/nm^2).
The reference side diagonalizes the spin Hamiltonian of each electrode and
solves the complete wave-matching equations, with no thick-barrier step.
Energies are in eV from the Fermi level; an electrode is given by the pair
(Fermi energy above majority bottom, Fermi energy above minority bottom).
"""
import numpy as np
from scipy import constants as const

WAVE = 2 * const.m_e * const.e / const.hbar**2 * 1e-18   # 1/(eV nm^2)
E2_OVER_H = const.e**2 / const.h                         # siemens
PAULI = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])
Z_AXIS = np.array([0.0, 0.0, 1.0])


def axis(theta):
    return np.array([np.sin(theta), 0.0, np.cos(theta)])


def electrode_modes(electrode, direction, u):
    """Wavevectors and spinors from the spin Hamiltonian, majority first."""
    mean = -(electrode[0] + electrode[1]) / 2
    exchange = (electrode[0] - electrode[1]) / 2
    h_spin = mean * np.eye(2) - exchange * np.tensordot(direction, PAULI, 1)
    bottoms, spinors = np.linalg.eigh(h_spin)
    return np.sqrt(-WAVE * bottoms - u + 0j), spinors


def matched(left, right, barrier, d, n1, n2, u=0.0):
    """Transmission probabilities [outgoing spin, incident spin]."""
    k1, s1 = electrode_modes(left, n1, u)
    k2, s2 = electrode_modes(right, n2, u)
    kappa = np.sqrt(WAVE * barrier + u)
    decay = np.exp(-kappa * d)
    one, zero = np.eye(2), np.zeros((2, 2))
    # unknowns: reflected, decaying, growing, transmitted amplitudes
    system = np.block([
        [s1, -one, -decay * one, zero],
        [-1j * s1 * k1, kappa * one, -kappa * decay * one, zero],
        [zero, decay * one, one, -s2],
        [zero, -kappa * decay * one, kappa * one, -1j * s2 * k2]])
    source = np.vstack([-s1, -1j * s1 * k1, zero, zero])
    solution = np.linalg.solve(system, source)
    reflected, transmitted = solution[:2], solution[6:]
    is_open = k1.real > 0
    flux_in = np.where(is_open, k1.real, 1.0)
    t_prob = k2.real[:, None] * abs(transmitted)**2 / flux_in * is_open
    r_prob = k1.real[:, None] * abs(reflected)**2 / flux_in * is_open
    total = t_prob.sum(axis=0) + r_prob.sum(axis=0)
    assert np.allclose(total, is_open.astype(float), atol=1e-9)
    return t_prob


def formula_parts(electrode, barrier, u=0.0):
    """Interface factors gamma(up, down), polarization P, kappa, k."""
    k = np.sqrt(WAVE * np.array(electrode) - u)
    kappa = np.sqrt(WAVE * barrier + u)
    gamma = kappa * k / (kappa**2 + k**2)
    product = k[0] * k[1]
    pol = ((k[0] - k[1]) * (kappa**2 - product)
           / ((k[0] + k[1]) * (kappa**2 + product)))
    return gamma, pol, kappa, k


left, right = (2.0, 0.2), (3.0, 0.3)
barrier, d_main = 4.0, 1.0
gam1, P1, kappa0, k1 = formula_parts(left, barrier)
gam2, P2, _, k2 = formula_parts(right, barrier)
g1, g2, PP = gam1.mean(), gam2.mean(), P1 * P2


def thick(theta, d):
    return 32 * g1 * g2 * np.exp(-2 * kappa0 * d) * (1 + PP * np.cos(theta))


def exact_total(theta, d):
    return matched(left, right, barrier, d, Z_AXIS, axis(theta)).sum()


print(f"Electrode 1 Fermi energies up, down: {left[0]:.1f}, {left[1]:.1f} eV")
print(f"Electrode 2 Fermi energies up, down: {right[0]:.1f}, {right[1]:.1f} eV")
print(f"Barrier height above Fermi level: {barrier:.1f} eV")
print(f"Barrier thickness: {d_main:.1f} nm")
print(f"kappa at normal incidence: {kappa0:.4f} 1/nm")
print(f"Electrode 1 k up, down: {k1[0]:.4f}, {k1[1]:.4f} 1/nm")
print(f"Electrode 2 k up, down: {k2[0]:.4f}, {k2[1]:.4f} 1/nm")
print(f"Electrode 1 gamma up, down: {gam1[0]:.5f}, {gam1[1]:.5f}")
print(f"Electrode 2 gamma up, down: {gam2[0]:.5f}, {gam2[1]:.5f}")
print(f"Mean factors g1, g2: {g1:.5f}, {g2:.5f}")
print(f"Polarizations P1, P2: {P1:.5f}, {P2:.5f}")
print(f"Product P1*P2: {PP:.5f}")
print(f"eps = exp(-2 kappa d): {np.exp(-2 * kappa0 * d_main):.4e}")

# Angular law and its four spin channels at normal incidence
print("Normal incidence: angle, matched T, thick-barrier T")
for degrees in (0, 45, 90, 135, 180):
    th = np.radians(degrees)
    channels = matched(left, right, barrier, d_main, Z_AXIS, axis(th))
    same, cross = np.cos(th / 2)**2, np.sin(th / 2)**2
    expected = (16 * np.exp(-2 * kappa0 * d_main) * np.outer(gam2, gam1)
                * np.array([[same, cross], [cross, same]]))
    assert np.allclose(channels, expected, rtol=1e-6, atol=1e-16)
    assert abs(channels.sum() / thick(th, d_main) - 1) < 1e-7
    print(f"  {degrees:3d} deg  {channels.sum():.6e}  {thick(th, d_main):.6e}")

# Only the relative angle matters: arbitrary pairs of axes
rng = np.random.default_rng(4)
for _ in range(10):
    n1, n2 = rng.normal(size=(2, 3))
    n1, n2 = n1 / np.linalg.norm(n1), n2 / np.linalg.norm(n2)
    value = matched(left, right, barrier, d_main, n1, n2).sum()
    assert abs(value / thick(np.arccos(n1 @ n2), d_main) - 1) < 1e-7

# Thin barriers: rigorous error bound and departure from a line in cos(theta)
phase1 = (kappa0 + 1j * k1) / (kappa0 - 1j * k1)
phase2 = (kappa0 + 1j * k2) / (kappa0 - 1j * k2)
curvature = -PP * ((phase1[0] - phase1[1]) * (phase2[0] - phase2[1])).real
print("Thin barriers: d, eps, largest relative error, nonlinearity")
for d in (0.1, 0.2, 0.4):
    eps = np.exp(-2 * kappa0 * d)
    bound = 16 * eps * ((1 - eps)**-2 - 1) * gam1.sum() * gam2.max()
    worst = 0.0
    for th in np.linspace(0, np.pi, 13):
        error = abs(exact_total(th, d) - thick(th, d))
        assert error <= bound
        worst = max(worst, error / thick(th, d))
    middle = exact_total(np.pi / 2, d)
    bend = 1 - (exact_total(0, d) + exact_total(np.pi, d)) / (2 * middle)
    print(f"  {d:.1f} nm  {eps:.3e}  {worst:.3e}  {bend:.3e}")
assert abs(bend / (eps * curvature) - 1) < 0.03
print(f"Predicted nonlinearity at {d:.1f} nm: {eps * curvature:.3e}")

# Closed minority channel in electrode 1: its polarization becomes one
half_metal = (2.0, -0.5)
ht = [matched(half_metal, right, barrier, d_main, Z_AXIS, axis(t)).sum()
      for t in (0, np.pi / 2, np.pi)]
assert abs(ht[0] / ht[1] - (1 + P2)) < 1e-6
assert abs(ht[2] / ht[1] - (1 - P2)) < 1e-6
print(f"Half-metal electrode 1 (minority bottom {-half_metal[1]:.1f} eV above "
      f"Fermi level): T(0)/T(90 deg) = {ht[0] / ht[1]:.5f}")

# Low barrier: the two polarizations have opposite signs
low, d_low = 0.8, 2.0
P1_low, P2_low = (formula_parts(el, low)[1] for el in (left, right))
t_par, t_mid, t_anti = (matched(left, right, low, d_low, Z_AXIS, axis(t)).sum()
                        for t in (0, np.pi / 2, np.pi))
assert P1_low > 0 > P2_low and t_par < t_anti
assert abs((t_par - t_anti) / (2 * t_mid) - P1_low * P2_low) < 1e-6
print(f"Barrier {low:.1f} eV, {d_low:.1f} nm: P1 = {P1_low:.5f}, "
      f"P2 = {P2_low:.5f}")
print(f"  matched T(0)/T(180 deg) = {t_par / t_anti:.5f}")


# Sum over transverse wavevectors; panels end where a channel closes
nodes, weights = np.polynomial.legendre.leggauss(50)
nodes, weights = (nodes + 1) / 2, weights / 2
edges = [0.0, k1[1]**2, k2[1]**2, min(k1[0], k2[0])**2]


def conductance_per_area(theta, d):
    """Siemens per square micrometre."""
    integral = 0.0
    for lo, hi in zip(edges[:-1], edges[1:]):
        for s, w in zip(nodes, weights):
            u = hi - (hi - lo) * s**2
            t_sum = matched(left, right, barrier, d, Z_AXIS, axis(theta), u)
            integral += w * 2 * s * (hi - lo) * t_sum.sum()
    return E2_OVER_H * integral / (4 * np.pi) * 1e6


def product_at(u):
    return formula_parts(left, barrier, u)[1] * formula_parts(right, barrier, u)[1]


slope = kappa0 * (product_at(0.01) - product_at(-0.01)) / 0.02
residual, prefactor_error = {}, {}
print(f"First-order coefficient of 1/d: {slope:.5f} nm")
print("Summed over q: d, cosine coefficient, first-order value, G90/asymptote")
for d in (1.0, 2.0, 4.0, 15.0, 30.0):
    g_par, g_60, g_mid, g_anti = (conductance_per_area(t, d) for t in
                                  (0, np.pi / 3, np.pi / 2, np.pi))
    coefficient = (g_par - g_anti) / (g_par + g_anti)
    assert abs(g_60 / g_mid - (1 + coefficient / 2)) < 1e-6
    asymptote = (E2_OVER_H * 1e6 * kappa0 / (4 * np.pi * d)
                 * thick(np.pi / 2, d))
    residual[d] = coefficient - PP - slope / d
    prefactor_error[d] = g_mid / asymptote - 1
    print(f"  {d:4.1f} nm  {coefficient:.5f}  {PP + slope / d:.5f}  "
          f"{g_mid / asymptote:.5f}")
    if d == d_main:
        main = (g_par, g_mid, g_anti, coefficient)
assert abs(residual[30.0]) < 0.2 * abs(slope / 30.0)
assert 0.15 < residual[30.0] / residual[15.0] < 0.32
assert abs(prefactor_error[30.0]) < 0.05
assert 0.4 < prefactor_error[30.0] / prefactor_error[15.0] < 0.6

print(f"G/A at {d_main:.1f} nm, 0 deg: {main[0]:.4e} S/um^2")
print(f"G/A at {d_main:.1f} nm, 90 deg: {main[1]:.4e} S/um^2")
print(f"G/A at {d_main:.1f} nm, 180 deg: {main[2]:.4e} S/um^2")
print(f"Magnetoresistance (Gp-Gap)/Gap, summed over q: "
      f"{100 * (main[0] / main[2] - 1):.2f} %")
print(f"Magnetoresistance 2PP/(1-PP), normal incidence: "
      f"{100 * 2 * PP / (1 - PP):.2f} %")
print("all assertions hold")
```

Output:

```
Electrode 1 Fermi energies up, down: 2.0, 0.2 eV
Electrode 2 Fermi energies up, down: 3.0, 0.3 eV
Barrier height above Fermi level: 4.0 eV
Barrier thickness: 1.0 nm
kappa at normal incidence: 10.2463 1/nm
Electrode 1 k up, down: 7.2453, 2.2912 1/nm
Electrode 2 k up, down: 8.8736, 2.8061 1/nm
Electrode 1 gamma up, down: 0.47140, 0.21296
Electrode 2 gamma up, down: 0.49487, 0.25475
Mean factors g1, g2: 0.34218, 0.37481
Polarizations P1, P2: 0.37764, 0.32032
Product P1*P2: 0.12097
eps = exp(-2 kappa d): 1.2594e-09
Normal incidence: angle, matched T, thick-barrier T
    0 deg  5.793763e-09  5.793763e-09
   45 deg  5.610642e-09  5.610642e-09
   90 deg  5.168548e-09  5.168548e-09
  135 deg  4.726455e-09  4.726455e-09
  180 deg  4.543334e-09  4.543334e-09
Thin barriers: d, eps, largest relative error, nonlinearity
  0.1 nm  1.288e-01  1.318e-01  -1.479e-03
  0.2 nm  1.660e-02  1.985e-02  -3.098e-04
  0.4 nm  2.755e-04  3.373e-04  -5.389e-06
Predicted nonlinearity at 0.4 nm: -5.392e-06
Half-metal electrode 1 (minority bottom 0.5 eV above Fermi level): T(0)/T(90 deg) = 1.32032
Barrier 0.8 eV, 2.0 nm: P1 = 0.06076, P2 = -0.04417
  matched T(0)/T(180 deg) = 0.99465
First-order coefficient of 1/d: 0.21984 nm
Summed over q: d, cosine coefficient, first-order value, G90/asymptote
   1.0 nm  0.50377  0.34080  0.59692
   2.0 nm  0.34677  0.23088  0.72731
   4.0 nm  0.22264  0.17593  0.84724
  15.0 nm  0.13813  0.13562  0.96495
  30.0 nm  0.12884  0.12829  0.98316
G/A at 1.0 nm, 0 deg: 1.4655e-07 S/um^2
G/A at 1.0 nm, 90 deg: 9.7456e-08 S/um^2
G/A at 1.0 nm, 180 deg: 4.8361e-08 S/um^2
Magnetoresistance (Gp-Gap)/Gap, summed over q: 203.04 %
Magnetoresistance 2PP/(1-PP), normal incidence: 27.52 %
all assertions hold
```
